\section*{Code-Density Calibration of a Time-to-Digital Converter with Unequal Bins}

\section{When may the calibration run stop?}

A photon-timing instrument must decide how many random hits to collect before it replaces the nominal bin positions of its time-to-digital converter (TDC) with measured ones. Stopping at an average of 10,000 counts per bin gives about 1 percent precision for a bin of average width. It does not give 1 percent for a narrow bin, it does not bound all width errors at once, and it leaves a larger error in the accumulated time scale. The stopping count therefore depends on which quantity the later measurement uses.

Let the clock period $T$ be known and divided into $K$ adjacent, fixed bins of widths $w_k$. Define
\begin{equation}
p_k=\frac{w_k}{T},\quad P_k=\sum_{j=1}^{k}p_j,\quad
\Delta=\frac{T}{K},\quad u_k=\frac{w_k}{\Delta}=Kp_k .
\end{equation}
Here $\Delta$ is one least significant bit (LSB), the mean width. Differential and integral nonlinearity, in LSB, are
\begin{equation}
D_k=u_k-1,\qquad I_k=\sum_{j=1}^{k}D_j=KP_k-k .
\end{equation}
$I_k$ refers to the upper edge of bin $k$, so $I_K=0$. A positive $I_k$ means that this edge lies later than its nominal position $k\Delta$.

\section{Scheme}

Record $N$ hits that are unrelated to the clock, and let $n_k$ be the number with code $k$. If their phases are uniform over $[0,T)$, a hit falls in bin $k$ with probability $p_k$. The log-likelihood, apart from a constant, is $\sum_k n_k\ln p_k$. Maximizing it with a multiplier $\lambda$ for $\sum_kp_k=1$ gives $n_k/p_k=\lambda$. Summing $n_k=\lambda p_k$ over $k$ gives $\lambda=N$, hence
\begin{equation}
\hat w_k=\frac{Tn_k}{N}. \label{eq:width}
\end{equation}
Since $\langle n_k\rangle=Np_k$, the estimate is unbiased.

\begin{verbatim}
input: T, K, N, stream of codes 1..K
n[1..K] = 0
repeat N times: read code k; n[k] += 1
S = 0
for k = 1..K:
    width[k]  = T*n[k]/N
    DNL[k]    = K*n[k]/N - 1
    centre[k] = T*(S + n[k]/2)/N
    S         = S + n[k]
    INL[k]    = (K*S - k*N)/N
return width, DNL, INL, centre
\end{verbatim}

Each hit costs one counter update; the final pass costs $O(K)$ operations, and storage is $K$ counters. Keeping $S$ and $KS-kN$ as sufficiently wide integers avoids accumulating rounding errors from the separate $D_k$. At the last bin $S=N$, so the numerator of the INL is zero.

\section{Why the hits are uniform}

Consider a free-running detector under constant light. After each hit it is dead for a fixed time $d$, then waits an exponential time with rate $r$. The gap is $G=d+E$, with $E$ exponential. Successive phases obey $\phi_{n+1}=\phi_n+G$ modulo $T$. Each step multiplies the $q$th Fourier coefficient of the phase density by a factor of magnitude
\begin{equation}
|\chi_q|=\left|\left\langle e^{2\pi iqG/T}\right\rangle\right|
=\frac{r}{|r-2\pi iq/T|}
=\frac{rT}{\sqrt{(rT)^2+4\pi^2q^2}} .
\end{equation}
The dead time contributes a pure phase and drops out of the magnitude. For $q\ne0$ the factor is below one, so any initial non-uniformity decays and the stationary density is uniform. Independent timing jitter shifts each phase at random; a uniform density on a circle is unchanged by such shifts.

Uniform phases need not be independent. For a function of phase with zero mean, the covariance at lag $\ell$ is at most $|\chi_1|^\ell$ times its variance, because $|\chi_q|\le|\chi_1|$ for every nonzero harmonic. Summing twice the covariance over all positive lags changes the variance of a mean by a fraction no larger than
\begin{equation}
2\sum_{\ell=1}^{\infty}|\chi_1|^\ell=\frac{2|\chi_1|}{1-|\chi_1|}.
\end{equation}
At $r=10^5\,\mathrm{s^{-1}}$ and $T=5000$ ps, $rT=5\times10^{-4}$ and this bound is 0.016 percent. Independence is then a good approximation.

\section{Precision of one width}

Let $X_{ik}=1$ if hit $i$ falls in bin $k$, and zero otherwise. One hit cannot occupy two bins, so $\langle X_{ij}X_{ik}\rangle=p_j\delta_{jk}$. Subtracting the product of means and summing over $N$ independent hits gives
\begin{equation}
\operatorname{Cov}(\hat w_j,\hat w_k)
=\frac{T^2}{N}\left(p_j\delta_{jk}-p_jp_k\right).
\end{equation}
The negative covariance between different bins expresses the fixed total width. Setting $j=k$ and dividing by $w_k^2=T^2p_k^2$,
\begin{equation}
\frac{\sigma(\hat w_k)}{w_k}
=\sqrt{\frac{1-p_k}{Np_k}}
\simeq\frac{1}{\sqrt{Np_k}}\qquad(p_k\ll1). \label{eq:relative}
\end{equation}
Thus 10,000 expected counts in that bin give a standard error of $1/\sqrt{10{,}000}=1$ percent of its width. In the opposite limit, $p_k\to1$, the error vanishes because the one remaining width is the known period.

With $m=N/K$ the mean count and $p_k=u_k/K$, the error in LSB is
\begin{equation}
\sigma(\hat D_k)=K\sqrt{\frac{p_k(1-p_k)}{N}}
=\sqrt{\frac{u_k(1-u_k/K)}{m}} .
\end{equation}
A narrow bin has a smaller absolute error but a larger relative one. Solving equation~\eqref{eq:relative} for a relative standard error $\epsilon$ gives
\begin{equation}
N=\frac{1-p_k}{\epsilon^2p_k}. \label{eq:needed}
\end{equation}
If every bin must meet $\epsilon$, the narrowest bin sets $N$.

A standard error is not a limit. For nearly normal errors, about 68 percent of estimates lie within one standard error. Suppose instead that all $K$ equal bins must lie within $\epsilon$ together with probability 0.95. Treating the bins as nearly independent, with $n$ counts each and $\Phi$ the normal distribution function,
\begin{equation}
\left[2\Phi(z)-1\right]^K=0.95,\qquad
z=\epsilon\sqrt n,\qquad n=\frac{z^2}{\epsilon^2}.
\end{equation}
For $K=250$, $z=3.713$, so $\epsilon=0.01$ requires about 138,000 counts per bin. In 4000 simulated calibrations at that count, all bins met the limit in 95.45 percent of cases.

\section{Precision of the time scale}

The cumulative count $S_k=\sum_{j\le k}n_j$ is the number of hits before the upper edge of bin $k$. It is binomial with probability $P_k$ and variance $NP_k(1-P_k)$. Since $\hat I_k=KS_k/N-k$,
\begin{equation}
\sigma(\hat I_k)=K\sqrt{\frac{P_k(1-P_k)}{N}}
=\sqrt{\frac{KP_k(1-P_k)}{m}}
\le\frac12\sqrt{\frac Km}. \label{eq:inl}
\end{equation}
The error vanishes at both ends, where the clock fixes the scale, and is largest near mid-period. At fixed mean count it grows as $\sqrt K$: since $\sigma(\hat I_k)\propto K/\sqrt N$, finer bins reduce the error of the accumulated scale, measured in LSB, only if the total number of hits grows faster than $K^2$.

Now assign each later hit to the centre $c_k$ of its bin. With true centres the error is uniform over a width $w_k$, has variance $w_k^2/12$, and occurs with probability $w_k/T$. For uniformly distributed hits the mean-square error is therefore
\begin{equation}
\sigma_0^2=\sum_k\frac{w_k}{T}\frac{w_k^2}{12}
=\frac{1}{12T}\sum_kw_k^3 .
\end{equation}
Calibration does not remove this quantization error.

The estimated centre is $\hat c_k=(T/N)\sum_i h_{ik}$, where $h_{ik}$ is 1 for a hit in a lower bin, $1/2$ for one in bin $k$, and 0 for one above. With $x_k=c_k/T=P_{k-1}+p_k/2$, where $P_0=0$, one has $\langle h\rangle=x_k$ and $\langle h^2\rangle=P_{k-1}+p_k/4=x_k-p_k/4$. Hence
\begin{equation}
\operatorname{Var}(\hat c_k)=\frac{T^2}{N}
\left(x_k-\frac{p_k}{4}-x_k^2\right).
\end{equation}
To average this over bins, integrate $x$ and $x^2$ over each bin and add:
\begin{equation}
\sum_kp_kx_k=\frac12,\qquad
\sum_k\left(p_kx_k^2+\frac{p_k^3}{12}\right)=\frac13 .
\end{equation}
Substitution gives the average added mean-square error,
\begin{equation}
\sigma_{\rm cal}^2=\frac{T^2}{N}\left(
\frac16-\frac14\sum_kp_k^2+\frac1{12}\sum_kp_k^3\right). \label{eq:centre}
\end{equation}
It adds to $\sigma_0^2$ without a cross term because the error about a true bin centre has zero mean within each bin and the later hits are independent of the calibration.

\section{A 250-bin example}

Take $T=5000$ ps and $K=250$, so $\Delta=20$ ps. The synthetic widths are proportional to
\begin{equation}
1+a_k+0.05\sin(2\pi k/K)+1.2\,b_k ,
\end{equation}
where $a_k=0,\,0.6,\,0,\,-0.6$ for $k$ modulo 4 equal to $0,1,2,3$, and $b_k=1$ when $k$ is a multiple of 50, otherwise zero. They are scaled to sum to $T$. One run uses $N=2{,}500{,}000$ hits, so $m=10{,}000$.

\begin{center}
\begin{tabular}{rrrrr}
$k$ & true (ps) & $n_k$ & found (ps) & $\hat I_k$ (LSB)\\
1 & 31.201 & 15663 & 31.326 & 0.566\\
2 & 19.535 & 9802 & 19.604 & 0.547\\
50 & 43.795 & 21884 & 43.768 & 1.792\\
187 & 6.820 & 3358 & 6.716 & 0.434
\end{tabular}
\end{center}

For bin 2, equation~\eqref{eq:width} gives $5000\times9802/2{,}500{,}000=19.604$ ps. Its DNL is $19.604/20-1=-0.0198$ LSB. Adding this to the first bin's $0.5663$ LSB gives an INL of $0.5465$ LSB, tabulated as 0.547.

The 1 percent statement was tested with 20 calibrations built from individual hits. The 120 bins within 0.08 LSB of the mean width had an rms relative error of 1.003 percent, and 67.5 percent of their estimates lay within 1 percent of the true width. The narrowest bin, number 187, expects $2{,}500{,}000\times6.820/5000=3410$ counts. Equation~\eqref{eq:relative} gives 1.711 percent for it; 4000 simulated count sets gave 1.713 percent. By equation~\eqref{eq:needed}, reaching 1 percent there takes about 7.32 million hits, or a mean of 29,285 per bin.

For the INL, equation~\eqref{eq:inl} gives a largest standard error of $\tfrac12\sqrt{250/10{,}000}=0.079$ LSB, about 1.6 ps; the same simulations gave 0.081 LSB. The single run shown had a largest INL error of 0.234 LSB, nearly three times the largest single-edge standard error. The maximum over many edges exceeds a typical error at one edge, but this is still a large excursion. Errors at neighbouring edges are strongly correlated, so one run gives only a poor estimate of the INL precision.

The timing errors show the same run's misfortune. On one million fresh hits, true centres gave 7.341 ps rms and the estimated centres 7.595 ps. The added part is $\sqrt{7.595^2-7.341^2}\simeq1.9$ ps, against an expected rms of 1.286 ps from equation~\eqref{eq:centre}. Nominal centres gave 29.762 ps even after their common offset was removed. For this converter, calibration removes most of its own timing error, and quantization dominates what remains. Detector jitter is not included in these figures; at 50 ps rms it would exceed all of them and would dominate the timing of single photons.

\section{Failure modes}

\paragraph{Re-arming at clock edges.} If the detector becomes live only at a clock edge, the waiting time to the next hit starts at phase zero. Folding its exponential density into one period gives, with $x=t/T$ and $a=rT$,
\begin{equation}
F(x)=\frac{1-e^{-ax}}{1-e^{-a}}
\simeq x+\frac a2x(1-x)\qquad(a\ll1).
\end{equation}
The excess is largest at $x=1/2$, where it is $a/8$, so the INL bias is $Ka/8$. The density differs from uniform by $a(1/2-x)$, which biases widths by at most a fraction $a/2$ at this order. More hits do not reduce either bias.

A stress test used four million hits at $rT=0.2$. Edge-armed phases had a cumulative excess of 0.0247, close to $0.2/8=0.025$. A free-running stream with 50 ns dead time and 50 ps rms jitter deviated by 0.00034, consistent with counting noise.

At the example's rate the edge-armed pile-up bias is $250\times5\times10^{-4}/8=0.016$ LSB. Let 1 percent of hits also be afterpulses with exponential delay $\tau=50$ ns from the re-arming edge, neglecting their competition with photons. They have $a=T/\tau=0.1$. The weighted tilt is $0.99\times0.0005+0.01\times0.1\simeq0.0015$, and the total bias rises to 0.047 LSB. The rare afterpulses contribute more than the photons because their density falls much faster across a period.

\paragraph{Clock pickup.} Hits whose phase density is $1+h\cos[2\pi(x-x_0)]$ have cumulative error $h\{\sin[2\pi(x-x_0)]+\sin(2\pi x_0)\}/(2\pi)$. The largest INL bias is $Kh/(2\pi)$ if the density peaks at the clock edge ($x_0=0$), and twice that if it peaks a quarter period away. A depth of 0.1 percent gives 0.040 LSB in the first case and 0.080 LSB in the second. Free-running detection does not cure this, because the hit rate itself follows the clock.

\paragraph{Drift.} Let all delays in the line grow by 0.05 percent per kelvin while the clock stays fixed. After a 1 K change the last interior edge moves by 0.124 LSB, about 2.5 ps, and the final bin absorbs the change. This exceeds the largest statistical INL standard error of the example. A longer calibration cannot remove this shift from the time scale; that takes temperature control or a renewed calibration. More hits still improve the interior widths, which change by only 0.05 percent.

\paragraph{Empty bins and code order.} A zero count does not prove zero width. The chance of no hit is $(1-p_k)^N$; setting it to 0.05 gives a 95 percent upper limit $p_k\simeq3/N$, or $u_k\simeq3/m$. Codes must also be sorted in time order. Exchanging two labels leaves their measured widths intact but misplaces their centres, and can also shift the edges and centres between them.

\section{Relation to a real converter}

The bin size, clock period and irregular widths are rough typical values for a carry-chain TDC in a field-programmable gate array. The detector values are in the rough range of a single-photon avalanche diode at a moderate count rate. The width pattern is invented, and the temperature coefficient is a rough assumption, not a measurement. Real delay lines break the assumption of fixed edges as temperature and supply voltage change; for the assumed coefficient, 1 K moves the scale by up to 0.124 LSB. At the example's rate and dead time, collecting the 2.5 million hits takes
\begin{equation}
N\left(\frac1r+d\right)=2.5\times10^6\,(10+0.05)\,\mu\mathrm{s}
\simeq25\ \mathrm{s},
\end{equation}
so the temperature must be steady over that time as well as between calibration and use. The remaining values are listed in the numerical output.

\section*{Calculated quantities}
\begin{verbatim}
Clock period: 5000 ps; bins: 250; LSB: 20.0 ps
Hits: 2500000; mean count: 10000 per bin
Bin | true ps | count | found ps | DNL LSB | INL LSB
  1 | 31.201 | 15663 | 31.326 | +0.5663 | +0.5663
  2 | 19.535 | 9802 | 19.604 | -0.0198 | +0.5465
  3 | 7.868 | 3899 | 7.798 | -0.6101 | -0.0636
 50 | 43.795 | 21884 | 43.768 | +1.1884 | +1.7918
125 | 31.177 | 15499 | 30.998 | +0.5499 | +3.5387
187 | 6.820 | 3358 | 6.716 | -0.6642 | +0.4342
250 | 42.868 | 21614 | 43.228 | +1.1614 | -0.0000
True DNL range: -0.6590 to +1.1897 LSB
Found DNL range: -0.6677 to +1.1930 LSB
True INL range: -1.701 to +3.874 LSB
Found INL range: -1.717 to +3.824 LSB
Largest INL error, this run: 0.2344 LSB
Chi-square / (K-1), 20 runs: 0.9971
Bins within 0.08 LSB of mean width: 120
Their rms width error: 1.003 %
Their share within 1 %: 67.5 %
Narrowest bin 187: 6.820 ps, expected count 3410
  width s.e.: formula 1.711 %, sampled 1.713 %
Widest bin 50: 43.795 ps, expected count 21897
  width s.e.: formula 0.673 %, sampled 0.681 %
Largest INL s.e., formula: 0.0791 LSB
Largest INL s.e., sampled: 0.0807 LSB
Hits for 1 % s.e. in every bin: 7321346
  mean count then: 29285 per bin
Equal bins, all within 1 %: z = 3.713
  count needed: 137833 per bin
  sampled coverage: 95.45 %
Timing rms, true centres: 7.341 ps
Timing rms, calibrated centres: 7.595 ps
Timing rms, nominal centres: 29.762 ps
Calibration part, expected rms: 1.286 ps
Stress test: rT = 0.20, jitter = 50 ps
  free-running CDF deviation: 0.000340
  edge-armed CDF deviation: 0.024712
  phase correlation: 0.0312; formula 0.0318
Example rate: 100000 /s; dead time: 50 ns
  rT: 5.00e-04; run time: 25.12 s
  correlation variance bound: 0.0159 %
Edge-armed pile-up INL bias: 0.0156 LSB
Afterpulse share: 1.0 %; decay: 50 ns
  pile-up + afterpulse INL bias: 0.0467 LSB
  largest width bias: 0.0751 %
Clock pickup depth: 0.10 %
  INL bias: 0.0398 LSB
Delay drift: 0.050 %/K; change: 1.0 K
  largest edge shift: 0.1239 LSB
\end{verbatim}
